Deep-state density from integrated subgap absorption

Comment 1. What the formula counts

N f = [2 n m ε₀ c / (π e²)] ∫₀^∞ α(ω) dω

N is the number of absorbing electrons per volume, m the free-electron mass and e > 0 the elementary charge. The host has a real, constant index n. SI units are used. The coefficient α describes intensity, I(z) = I(0) exp(−αz), and it contains the absorption of the N electrons alone, with any other absorption subtracted. The variable ω is angular frequency. The strength f belongs to one electron and is the sum f = Σⱼ fⱼ over its upward transitions j.

The system is a model of as-deposited indium gallium zinc oxide (IGZO). By premise, it has filled localised states near the valence band, and light lifts their electrons into empty conduction states. The field acting on each electron is taken to be the macroscopic field.

ROUTE A: CAUSAL RESPONSE AND A CONTOUR INTEGRAL

Comment 2. From a bound electron to the permittivity

Fields vary as exp(−iωt). A classical electron with resonance ωⱼ and damping rate γⱼ > 0 obeys

m(ẍ + γⱼẋ + ωⱼ²x) = −eE.

Hence x = −(e/m)E/(ωⱼ² − ω² − iγⱼω), and the dipole −ex is parallel to E. Let each absorbing electron respond as a set of such oscillators with weights fⱼ > 0, averaged over orientation. Adding the polarisation of N electrons per volume to that of the host gives

ε(ω) = n² + (N e²/ε₀m) Σⱼ fⱼ/(ωⱼ² − ω² − iγⱼω).

Here ε is the relative permittivity. Define a = N e² f/(ε₀m), which has the dimension of a squared frequency.

Comment 3. Why the square root may be continued

The complex index is ñ = √ε = n′ + iκ. The wave amplitude falls as exp(−κωz/c), so the intensity falls twice as fast in the exponent, and α = 2ωκ/c.

For a contour integral, ñ must be analytic in the upper half-plane. Put ω = u + iv with v > 0. The denominator of term j is then

ωⱼ² − u² + v² + γⱼv − iu(2v + γⱼ).

For u ≠ 0, every term of the sum in ε has an imaginary part with the sign of u, so ε is not real. For u = 0, every denominator is positive, so ε > n². Thus ε never meets zero or the negative real axis, and the root that tends to n at large |ω| is analytic throughout the upper half-plane.

Comment 4. Why n, and not n′(ω), stands in the result

At large |ω| the sum in ε tends to −a/ω². Expanding the root gives

ñ − n = −a/(2nω²) + terms of order 1/ω³.

Integrate ω(ñ − n) along the real axis from −R to R and back along the upper semicircle. The closed integral is zero. On the arc dω/ω = i dθ, with θ running from 0 to π, so the arc contributes −iπa/(2n) as R → ∞. The real axis must therefore contribute +iπa/(2n).

Since ε(−ω) is the complex conjugate of ε(ω) for real ω, κ is odd and ωκ is even. Taking the imaginary part and halving the range gives

∫₀^∞ ωκ dω = πa/(4n).

Multiplication by 2/c yields

∫₀^∞ α dω = πa/(2nc) = πN e² f/(2nε₀mc).

Solving for N f gives the formula of Comment 1. The index n′(ω) was not replaced by n at any step: n enters through the limit of ñ at high frequency. The damping rates have dropped out, so broadening changes the shape of α but not its area.

ROUTE B: TRANSITION RATE AND ENERGY FLUX

Comment 5. Where the factor 1/4 in the rate comes from

Let the real field be E cos ωt along x. The interaction energy of an electron is exE cos ωt. Start from a filled state i and an empty state j with energy difference ħωⱼ > 0, and write xⱼ for the matrix element ⟨j|x|i⟩.

The cosine is half the sum of exp(−iωt) and exp(iωt). The first part is resonant. To first order in E it gives the transition probability

Pⱼ(t) = (eE|xⱼ|/2ħ)² · 4 sin²(Δt/2)/Δ², with Δ = ωⱼ − ω.

The squared half is the factor 1/4. The other part gives a time integral bounded by 2/(ωⱼ + ω). Its square stays bounded, and its cross term with the resonant part, integrated over a finite frequency range, grows at most as ln t. Divided by t, both vanish as t → ∞. The weak-field limit is taken before this long-time limit.

Comment 6. From probability to a spectral line

With y = Δt/2, the area of 4 sin²(Δt/2)/Δ² over Δ is 2t ∫ sin²y/y² dy = 2πt, the y integral running over the whole real axis. As t grows, this area gathers at Δ = 0. The rate is therefore

wⱼ = [πe²E²|xⱼ|²/(2ħ²)] δ(ω − ωⱼ).

For a dense set of conduction states, the sum over j becomes an integral over final states, and the same steps hold. The interaction does not act on spin, so the sum runs over final orbitals of the electron's own spin.

Comment 7. Absorbed power divided by flux

The N electrons take up the power N Σⱼ ħωⱼwⱼ per volume. In the host the magnetic amplitude is nE/c, so the cycle-averaged flux is S = ½nε₀cE². Energy balance, dS/dz = −αS, gives

α(ω) = [πN e²/(nε₀cħ)] Σⱼ ωⱼ|xⱼ|² δ(ω − ωⱼ).

Define fⱼ = 2mωⱼ|xⱼ|²/ħ. Then ωⱼ|xⱼ|² = ħfⱼ/(2m), Planck's constant cancels, and

∫₀^∞ α dω = πN e² f/(2nε₀mc).

This is again the formula of Comment 1, now reached without a permittivity or a damping model.

Comment 8. Orientation and the meaning of f

In an isotropic film the directions of the transition dipoles are random. The mean of cos²θ over the sphere is 1/3, so |xⱼ|² is replaced by |rⱼ|²/3, where rⱼ is the vector matrix element, and fⱼ = 2mωⱼ|rⱼ|²/(3ħ).

A one-dimensional harmonic electron driven along its axis checks the normalisation. Its ground state couples to the first excited state with |x₁|² = ħ/(2mω₀), which gives f = 1. This is the weight of one full classical oscillator in Route A.

WHAT EACH ROUTE ASSUMES

Comment 9. Premises of Route A

The response is linear, local, isotropic and nonmagnetic. It is a sum of damped oscillators with positive weights on top of a host whose n is constant over the whole frequency integral. Weak absorption is not required.

Comment 10. Premises of Route B

The field is weak enough for first-order perturbation theory, and its wavelength is long compared with the extent of the matrix element. Initial states are filled and final states empty. Absorption by the N electrons is weak enough that the flux contains the host index n. No line shape is assumed.

Comment 11. The local field and a finite window

Both routes let the macroscopic field act on the electron. If the acting field is instead L times larger, with L real and constant, the rate in Route B gains L² while the flux is unchanged. The right-hand side of the formula for N f must then be divided by L².

If the integral covers a finite window, the sharp lines of Comment 7 show that f must be the sum of the fⱼ inside that window.

FROM AREA TO STATE DENSITY

Comment 12. A spectrum plotted against photon energy

With photon energy ℰ = ħω, dω = dℰ/ħ. The area A = ∫₀^∞ α dℰ is in eV cm⁻¹ and N f is in cm⁻³, so the factor K between n A and N f is in cm⁻² eV⁻¹:

N f = K n A, with K = 2mε₀c/(πe²ħ) = 9.11 × 10¹⁵ cm⁻² eV⁻¹.

Let the model film have a Gaussian subgap band with an assumed peak coefficient αₚ = 500 cm⁻¹, an assumed centre ℰ₀ = 2.6 eV and an assumed standard deviation s = 0.2 eV. Its area over positive energies is

A = αₚ s √(π/2) [1 + erf(ℰ₀/(s√2))] = 251 eV cm⁻¹.

An assumed host index n = 2 gives N f = 4.57 × 10¹⁸ cm⁻³.

Comment 13. Electrons are not yet states

Absorption fixes the product N f, so a density needs a separate value of f. With an assumed f = 0.2 per electron, N = 2.28 × 10¹⁹ cm⁻³. If each localised orbital holds two electrons, each with this f, the density of deep orbitals is N/2 = 1.14 × 10¹⁹ cm⁻³. These densities belong to the model film. At fixed A and n, halving f doubles both of them.